\section*{Stress in an elliptical tungsten line embedded in oxide}

\subsection*{Question}

A long tungsten line runs through silicon oxide. Its cross-section is an ellipse with semi-axis $a$ along the width and $b$ along the height. The stack is stress-free at 450\,$^\circ$C and is then cooled to 25\,$^\circ$C, and the metal wants to shrink more than the oxide does. If both materials are given the same elastic constants, what are the stresses along the length, width and height of the line? Is there a model with just a few modes that gives them exactly, so that I can follow every step by hand? And how does the mean stress compare with that of a line held by rigid walls?

\subsection*{Answer}

Two angular modes are enough. With $M=E/(1-\nu)$ and misfit strain $e$, they give
\begin{equation}
\sigma_{\rm length}=Me,\qquad
\sigma_{\rm width}=Me\,\frac{a}{a+b},\qquad
\sigma_{\rm height}=Me\,\frac{b}{a+b}.
\label{eq:result}
\end{equation}

\paragraph{Premises.} Both materials are isotropic and linearly elastic, with the same Young's modulus $E$ and Poisson ratio $\nu$, where $-1<\nu<1/2$. The bond is perfect, and the oxide is infinite and unloaded far away. The expansion coefficients are constant, so
\begin{equation}
e=(\alpha_{\rm line}-\alpha_{\rm oxide})(T_{\rm hot}-T_{\rm cold})>0 .
\end{equation}
Tension is positive. Displacements $\mathbf u$ and strains $\varepsilon_{ij}$ are measured from the freely contracted oxide. Take $x$ along the width, $y$ along the height and $z$ along the length. Far from the line's ends, $\varepsilon_{zz}=0$.

\paragraph{Step 1: one scalar equation.} A free line would have strain $-e$ in every direction, so its elastic strain is $\varepsilon_{ij}+e\,\delta_{ij}$. With Lam\'e constants $\lambda,\mu$ and bulk modulus $\kappa$,
\begin{equation}
\sigma_{ij}=\lambda\,\delta_{ij}\,\varepsilon_{kk}+2\mu\,\varepsilon_{ij}+3\kappa e\,\chi\,\delta_{ij},
\label{eq:hooke}
\end{equation}
where $\chi=1$ in the line and $0$ in the oxide. Try $\mathbf u=-ke\,\nabla\psi$ with
\begin{equation}
k=\frac{3\kappa}{\lambda+2\mu}=\frac{1+\nu}{1-\nu}.
\end{equation}
Force balance then holds if
\begin{equation}
\nabla^2\psi=\chi .
\label{eq:poisson}
\end{equation}
At the interface $\nabla\psi$ must be continuous, so that the materials stay bonded. The second derivatives then jump by $[\partial_i\partial_j\psi]=[\chi]\,n_in_j$, with $\mathbf n$ the normal. The traction jump is $\{-(\lambda+2\mu)k+3\kappa\}\,e\,[\chi]\,n_i=0$, so the forces balance there too.

\paragraph{Step 2: the modes.} Take $a>b$ and use elliptic coordinates,
\begin{equation}
x=c\cosh\xi\cos\eta,\qquad y=c\sinh\xi\sin\eta,\qquad c^2=a^2-b^2 .
\end{equation}
The interface is $\xi=\xi_0$, with $a=c\cosh\xi_0$ and $b=c\sinh\xi_0$. Inside, choose
\begin{equation}
\psi_{\rm in}=\tfrac12\left(Px^2+Qy^2\right)+C,\qquad P+Q=1,
\end{equation}
which satisfies \eqref{eq:poisson}. With $D=P-Q$ it becomes
\begin{equation}
\psi_{\rm in}=\frac{c^2}{8}\left[\cosh2\xi+D+(1+D\cosh2\xi)\cos2\eta\right]+C .
\end{equation}
This contains two angular modes, $1$ and $\cos2\eta$. Outside, the matching harmonic functions whose gradients decay are
\begin{equation}
\psi_{\rm out}=A\,\xi+B\,e^{-2\xi}\cos2\eta .
\end{equation}

\paragraph{Step 3: matching.} For the constant mode, the slopes at $\xi_0$ give $A=ab/2$, and the values fix $C$, which produces no displacement. For the $\cos2\eta$ mode, put $\beta=8Be^{-2\xi_0}/c^2$. Equal values and equal slopes give
\begin{equation}
\begin{pmatrix}\cosh2\xi_0&-1\\ \sinh2\xi_0&1\end{pmatrix}
\begin{pmatrix}D\\ \beta\end{pmatrix}
=\begin{pmatrix}-1\\ 0\end{pmatrix}.
\label{eq:two}
\end{equation}
Adding the two rows gives
\begin{equation}
D=-e^{-2\xi_0}=-\frac{a-b}{a+b},\qquad
P=\frac{b}{a+b},\qquad Q=\frac{a}{a+b},
\end{equation}
and the second row gives $B=ab/4$. (In $e^{-2\xi_0}$ the letter $e$ is the base of natural logarithms, not the misfit.) Since $B\neq0$, the second mode cannot be dropped when $a>b$. The displacement falls off as the inverse distance from the line, and the uniqueness theorem of linear elasticity makes this the solution.

For $b>a$, exchange the two axes. For $a=b$, the functions $r^2/4$ inside and $(a^2/2)\ln r$ outside match in slope and give $P=Q=1/2$, in line with the same formulas.

\paragraph{Step 4: stresses.} Inside, $\varepsilon_{xx}=-keP$, $\varepsilon_{yy}=-keQ$ and $\varepsilon_{zz}=0$. Insert these in \eqref{eq:hooke} and use $3\kappa=(\lambda+2\mu)k$:
\begin{equation}
\sigma_{xx}=2\mu ke(1-P),\qquad
\sigma_{yy}=2\mu ke(1-Q),\qquad
\sigma_{zz}=2\mu ke .
\end{equation}
Because $2\mu k=E/(1-\nu)=M$, this is \eqref{eq:result}. The stress is uniform across the line.

\paragraph{Numbers.} Let the semi-axes be $a=$ 60\,nm and $b=$ 20\,nm. I assume a common modulus of 200\,GPa, a Poisson ratio of 0.25 and an expansion difference of 4.0 parts per million per kelvin. The stresses below therefore belong to this model line, not to tungsten as a material. Cooling gives $e=$ 0.170\,\% and $Me=$ 453\,MPa.

In \eqref{eq:two}, $\cosh2\xi_0=(a^2+b^2)/(a^2-b^2)=$ 1.25 and $\sinh2\xi_0=2ab/(a^2-b^2)=$ 0.750. The solution has $D=$ −0.500 and $\beta=$ 0.375, hence $P=$ 0.250 and $Q=$ 0.750.

\paragraph{Comparison with the general ellipsoid.} Eshelby's theorem says that a uniform misfit in an ellipsoid produces a uniform interior stress. For the equal-axis misfit used here, equation \eqref{eq:poisson} still applies in three dimensions. Potential theory gives $\partial_i^2\psi=N_i$ inside, along the principal axes, with
\begin{equation}
N_i=\frac{a_1a_2a_3}{2}\int_0^\infty
\frac{ds}{(a_i^2+s)\sqrt{(a_1^2+s)(a_2^2+s)(a_3^2+s)}},\qquad \sum_iN_i=1 .
\end{equation}
The algebra of Step 4 then gives
\begin{equation}
\sigma_i=Me\,(1-N_i).
\end{equation}
For a long line, $a_3\to\infty$ with $a_1=a$ and $a_2=b$. Then $N_3\to0$, and the other two integrals must reproduce $P$ and $Q$. Evaluated numerically, they do:

\begin{center}
\begin{tabular}{lccc}
Direction & Two-mode value & Integral $N_i$ & Stress (MPa)\\
\hline
Width & $P=$ 0.250 & 0.250 & 340\\
Height & $Q=$ 0.750 & 0.750 & 113\\
Length & 0 & 0 & 453
\end{tabular}
\end{center}

\paragraph{Mean stress and rigid walls.} Summing \eqref{eq:result} removes the shape:
\begin{equation}
\sigma_{\rm h}=\frac{\sigma_{\rm length}+\sigma_{\rm width}+\sigma_{\rm height}}{3}=\frac{2Me}{3}.
\end{equation}
Here that is 302\,MPa. Changing the aspect ratio redistributes stress between width and height but leaves the mean unchanged. In the flat limit $a/b\to\infty$, the width stress tends to $Me$ and the height stress to zero, which is the equal biaxial stress of a thin film.

Now let the walls follow the oxide's free contraction but refuse any further displacement. All $\varepsilon_{ij}$ vanish, and \eqref{eq:hooke} gives the hydrostatic stress
\begin{equation}
\sigma_{\rm rigid}=3\kappa e=\frac{Ee}{1-2\nu},
\end{equation}
or 680\,MPa in the model. The ratio is
\begin{equation}
\frac{\sigma_{\rm h}}{\sigma_{\rm rigid}}=\frac{2(1-2\nu)}{3(1-\nu)}
=1-\frac{1+\nu}{3(1-\nu)}<1 ,
\end{equation}
which is 0.444 here. The oxide yields elastically towards the shrinking line, and this lowers the mean tension below the rigid-wall value for every $\nu$ in the stated range.